# Mask-edge enhancement in diffusion-limited bromine etching

## Result

A long window $|x|<a$ in an inert mask exposes GaAs to stagnant bromine–methanol. The local etch rate $v$, relative to its window average $\bar v$, is

$$\frac{v(x)}{\bar v}=\frac{2}{\pi\sqrt{1-x^2/a^2}},\qquad \bar v=\frac{\pi\,\omega D C_0}{2aM},\qquad M=\operatorname{arsinh}\frac{H}{a}.$$

The ratio is $2/\pi$ at the centre and has an integrable inverse-square-root divergence at each edge.

**Premises.** Window and mask lie in the plane $y=0$, with zero etched depth. Bromine transport is steady, two-dimensional diffusion with constant coefficient $D$. Its number density $C$ is zero on the window and $C_0$ on an outer half-ellipse with foci $x=\pm a$ and height $H$ above the window centre. The mask passes no flux. Each bromine molecule arriving removes a solid volume $\omega$.

## Proof

Set $x=a\cosh\mu\cos\nu$ and $y=a\sinh\mu\sin\nu$, with $0\le\mu\le M$ and $0\le\nu\le\pi$. Since $\mu$ is harmonic,

$$C=C_0\,\mu/M$$

solves the diffusion equation. It vanishes on the window ($\mu=0$), equals $C_0$ on the outer boundary ($\mu=M$), and has no normal derivative on the mask ($\nu=0,\pi$).

On the window, $dy=a\sin\nu\,d\mu$ and $a\sin\nu=\sqrt{a^2-x^2}$. The flux into the solid therefore gives

$$v=\omega D\left.\frac{\partial C}{\partial y}\right|_{y=0}=\frac{\omega D C_0}{M\sqrt{a^2-x^2}}.$$

Because $\int_{-a}^{a}dx/\sqrt{a^2-x^2}=\pi$, division by $2a$ gives $\bar v$, and $v/\bar v$ follows.

## Question of response

Take $a=$ 10 µm, $H=$ 1000 µm and $C_0=$ 6 × 10¹⁹ cm⁻³. The model assumes $D=$ 10⁻⁵ cm²/s and $\omega=$ 0.015 nm³. How do the rates respond when $C_0$, $H$ or $a$ alone is doubled? Include a point at fixed distance $d=$ 1 µm from an edge, where

$$\rho=\frac{v}{\bar v}=\frac{2a}{\pi\sqrt{d(2a-d)}}.$$

### Reasoning

- **Double $C_0$:** every rate doubles; $\rho$ stays fixed.
- **Double $H$:** $M$ grows by less than $\ln2$, because $\operatorname{arsinh}2t-\operatorname{arsinh}t<\ln2$ for $t>0$. Every rate falls, but keeps more than the fraction $M/(M+\ln2)=$ 0.884; $\rho$ stays fixed.
- **Double $a$:** $M$ shrinks by less than $\ln2$. The average and centre rates are multiplied by a factor between $1/2$ and $M/[2(M-\ln2)]=$ 0.575. At fixed $d$, $\rho$ rises by $2\sqrt{(2a-d)/(4a-d)}<\sqrt2$. The rate there nevertheless falls: its factor is below $M/[\sqrt2(M-\ln2)]=$ 0.814.

### Calculation

Rates are in nm/s.

| Case | Average | Centre | At $d$ | $\rho$ |
|---|---:|---:|---:|---:|
| Initial | 26.7 | 17.0 | 39.0 | 1.46 |
| $C_0$ doubled | 53.4 | 34.0 | 77.9 | 1.46 |
| $H$ doubled | 23.6 | 15.0 | 34.5 | 1.46 |
| $a$ doubled | 15.3 | 9.77 | 31.3 | 2.04 |

Doubling $H$ multiplies every rate by 0.884. Doubling $a$ multiplies the average by 0.575 and the rate at $d$ by 0.803, while $\rho$ is multiplied by 1.40. The wider window thus has the stronger relative edge enhancement at this distance and the lower absolute etch rate.